# Class-A output power and the resistive load line: a numerical check

```python
"""
Result under test: a transistor whose drain current must stay in
[I_min, I_max] and whose drain voltage must stay in [V_knee, V_max] delivers,
with undistorted sinusoids and a linear load, at most
    P_max = (I_max - I_min) * (V_max - V_knee) / 8,
reached at central bias with the resistive load
    R_opt = (V_max - V_knee) / (I_max - I_min).
Symbols: I_Q, V_Q bias current and voltage; R + jX load impedance.
Currents in A, voltages in V, resistances in ohm, powers in W.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import differential_evolution

I_min, I_max = 0.0, 1.0
V_knee, V_max = 5.0, 95.0
V_max_low = 15.0            # second window: same current, lower voltage limit

theta = 2 * np.pi * np.arange(720) / 720
cosine, sine = np.cos(theta), np.sin(theta)


def headroom(shape, bias, low, high):
    """Largest factor s for which bias + s*shape stays in [low, high]."""
    up, down = shape.max(), -shape.min()
    return min((high - bias) / up, (bias - low) / down)


def waveform_power(I_Q, V_Q, R, X=0.0, v_top=V_max):
    """Largest undistorted load power, from sampled waveforms only."""
    v_shape = -(R * cosine - X * sine)
    s = min(headroom(cosine, I_Q, I_min, I_max),
            headroom(v_shape, V_Q, V_knee, v_top))
    return np.mean(-(s * v_shape) * (s * cosine))


def optimum(v_top):
    """Formulas under test: maximum power and optimum load."""
    dI, dV = I_max - I_min, v_top - V_knee
    return dI * dV / 8, dV / dI


def search(v_top):
    """Global search over bias point and complex load."""
    r_scale = v_top / I_max
    bounds = [(I_min + 0.01, I_max - 0.01), (V_knee + 0.01, v_top - 0.01),
              (0.1 * r_scale, 3 * r_scale), (-1.5 * r_scale, 1.5 * r_scale)]
    found = differential_evolution(
        lambda p: -waveform_power(*p, v_top=v_top), bounds, seed=3,
        popsize=20, maxiter=600, tol=1e-10, polish=False)
    return -found.fun, found.x


P_max, R_opt = optimum(V_max)
P_low, R_low = optimum(V_max_low)
I_Q, V_Q = (I_max + I_min) / 2, (V_max + V_knee) / 2

# Global search against the formulas. Sampling every half degree leaves the
# reactance undetermined within about 0.5 % of R, hence the 1 % limit on X.
P_found, (I_found, V_found, R_found, X_found) = search(V_max)
assert abs(P_found / P_max - 1) < 1e-3
assert abs(R_found / R_opt - 1) < 5e-3
assert abs(X_found) < 0.01 * R_opt
assert abs(I_found - I_Q) < 5e-3 * I_max
assert abs(V_found - V_Q) < 5e-3 * V_max
P_low_found, low_point = search(V_max_low)
assert abs(P_low_found / P_low - 1) < 1e-3
assert abs(low_point[2] / R_low - 1) < 5e-3

# Loads away from the optimum, at central bias.
for ratio in (0.2, 0.5, 0.9, 1.3, 2.0, 4.0):
    R = ratio * R_opt
    if ratio < 1:
        predicted = (I_max - I_min) ** 2 * R / 8
    else:
        predicted = (V_max - V_knee) ** 2 / (8 * R)
    assert abs(waveform_power(I_Q, V_Q, R) / predicted - 1) < 1e-9
P_half_R = waveform_power(I_Q, V_Q, R_opt / 2)
P_double_R = waveform_power(I_Q, V_Q, 2 * R_opt)

# Off-centre bias current with the load unchanged.
I_off = 0.3
P_off = waveform_power(I_off, V_Q, R_opt)
amplitude_off = min(I_off - I_min, I_max - I_off)
assert abs(P_off / (R_opt * amplitude_off ** 2 / 2) - 1) < 1e-9

# Time-domain circuit: supply - choke - drain; drain - capacitor - R - ground.
reactance_ratio = 200.0     # choke reactance / R, and R / capacitor reactance


def circuit(amplitude):
    """Periodic steady state: drain current, drain voltage, load, choke."""
    def rates(angle, state):
        i_choke, v_cap = state
        i_load = i_choke - (I_Q + amplitude * np.cos(angle))
        v_drain = v_cap + R_opt * i_load
        return [(V_Q - v_drain) / (reactance_ratio * R_opt),
                i_load * R_opt / reactance_ratio]

    def run(start, points=None):
        return solve_ivp(rates, (0, 2 * np.pi), start, method="DOP853",
                         rtol=1e-10, atol=1e-12, t_eval=points).y

    offset = run([0.0, 0.0])[:, -1]
    period_map = np.column_stack([run([1.0, 0.0])[:, -1] - offset,
                                  run([0.0, 1.0])[:, -1] - offset])
    start = np.linalg.solve(np.eye(2) - period_map, offset)
    i_choke, v_cap = run(start, theta)
    i_drain = I_Q + amplitude * cosine
    i_load = i_choke - i_drain
    return i_drain, v_cap + R_opt * i_load, i_load, i_choke


i_d, v_d, i_l, i_c = circuit((I_max - I_min) / 2)
P_circuit = np.mean(R_opt * i_l ** 2)
P_dc = V_Q * np.mean(i_c)
P_heat = np.mean(v_d * i_d)
slope = np.polyfit(v_d, i_d, 1)[0]
efficiency = P_circuit / P_dc
efficiency_formula = (0.5 * (I_max - I_min) / (I_max + I_min)
                      * (V_max - V_knee) / (V_max + V_knee))
# Finite choke and capacitor cause relative errors near 1/200**2.
assert abs(P_circuit / P_max - 1) < 2e-4
assert abs(slope * R_opt + 1) < 2e-4
assert abs(v_d[np.argmax(i_d)] - V_knee) < 0.01
assert abs(v_d[np.argmin(i_d)] - V_max) < 0.01
assert abs(np.mean(i_l)) < 1e-5 and abs(np.mean(v_d) - V_Q) < 1e-3
assert abs(P_dc / (V_Q * I_Q) - 1) < 1e-4
assert abs(efficiency - efficiency_formula) < 2e-4
assert abs(P_dc - P_circuit - P_heat) < 1e-3

# Half drive: one quarter of the power, unchanged supply power.
_, _, i_l_half, i_c_half = circuit((I_max - I_min) / 4)
P_half_drive = np.mean(R_opt * i_l_half ** 2)
P_dc_half = V_Q * np.mean(i_c_half)
assert abs(P_half_drive / P_max - 0.25) < 1e-4
assert abs(P_dc_half / P_dc - 1) < 1e-4

# Full-window square wave in the same resistor.
fine = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
square = np.where(np.cos(fine) > 0, I_max, I_min) - I_Q
P_square = np.mean(R_opt * square ** 2)
fundamental = 2 * np.mean(square * np.cos(fine))
P_square_1 = R_opt * fundamental ** 2 / 2
window = (I_max - I_min) * (V_max - V_knee)
assert abs(P_square / (window / 4) - 1) < 1e-9
assert abs(P_square_1 / (2 * window / np.pi ** 2) - 1) < 1e-6

print(f"minimum and maximum current: {I_min:.1f}, {I_max:.1f} A")
print(f"knee and maximum voltage: {V_knee:.1f}, {V_max:.1f} V")
print(f"current swing: {I_max - I_min:.2f} A")
print(f"voltage swing: {V_max - V_knee:.1f} V")
print(f"central bias: {I_Q:.2f} A, {V_Q:.1f} V")
print(f"optimum load, formula: {R_opt:.2f} ohm")
print(f"maximum power, formula: {P_max:.3f} W")
print(f"maximum power, formula: {10 * np.log10(P_max / 1e-3):.2f} dBm")
print(f"search, maximum power: {P_found:.3f} W")
print(f"search, load resistance: {R_found:.2f} ohm")
print(f"search, bias: {I_found:.3f} A, {V_found:.2f} V")
print(f"circuit, reactance ratio: {reactance_ratio:.0f}")
print(f"circuit, load power: {P_circuit:.3f} W")
print(f"circuit, load-line slope: {1000 * slope:.3f} mA/V")
print(f"circuit, voltage at maximum current: {v_d[np.argmax(i_d)]:.2f} V")
print(f"circuit, voltage at minimum current: {v_d[np.argmin(i_d)]:.2f} V")
print(f"circuit, supply power: {P_dc:.2f} W")
print(f"circuit, transistor dissipation: {P_heat:.2f} W")
print(f"circuit, efficiency: {100 * efficiency:.2f} %")
print(f"half load resistance: {R_opt / 2:.1f} ohm, {P_half_R:.3f} W")
print(f"double load resistance: {2 * R_opt:.1f} ohm, {P_double_R:.3f} W")
print(f"off-centre bias {I_off:.2f} A, same load: {P_off:.3f} W")
print(f"half drive, load power: {P_half_drive:.3f} W")
print(f"half drive, supply power: {P_dc_half:.2f} W")
print(f"half drive, efficiency: {100 * P_half_drive / P_dc_half:.2f} %")
print(f"square wave, total power: {P_square:.3f} W")
print(f"square wave, fundamental power: {P_square_1:.3f} W")
print(f"low-voltage window, maximum voltage: {V_max_low:.1f} V")
print(f"low-voltage window, voltage swing: {V_max_low - V_knee:.1f} V")
print(f"low-voltage window, power: {P_low:.3f} W")
print(f"low-voltage window, optimum load: {R_low:.2f} ohm")
print(f"power ratio of the two windows: {P_max / P_low:.2f}")
print("all tests passed")
```

Running it gives:

```
minimum and maximum current: 0.0, 1.0 A
knee and maximum voltage: 5.0, 95.0 V
current swing: 1.00 A
voltage swing: 90.0 V
central bias: 0.50 A, 50.0 V
optimum load, formula: 90.00 ohm
maximum power, formula: 11.250 W
maximum power, formula: 40.51 dBm
search, maximum power: 11.250 W
search, load resistance: 90.00 ohm
search, bias: 0.500 A, 50.00 V
circuit, reactance ratio: 200
circuit, load power: 11.250 W
circuit, load-line slope: -11.111 mA/V
circuit, voltage at maximum current: 5.00 V
circuit, voltage at minimum current: 95.00 V
circuit, supply power: 25.00 W
circuit, transistor dissipation: 13.75 W
circuit, efficiency: 45.00 %
half load resistance: 45.0 ohm, 5.625 W
double load resistance: 180.0 ohm, 5.625 W
off-centre bias 0.30 A, same load: 4.050 W
half drive, load power: 2.813 W
half drive, supply power: 25.00 W
half drive, efficiency: 11.25 %
square wave, total power: 22.500 W
square wave, fundamental power: 18.238 W
low-voltage window, maximum voltage: 15.0 V
low-voltage window, voltage swing: 10.0 V
low-voltage window, power: 1.250 W
low-voltage window, optimum load: 10.00 ohm
power ratio of the two windows: 9.00
all tests passed
```
